# Energy density of a linear dielectric and its antiferroelectric counterpart: verification in Python

```python
# Result under test: a linear dielectric stores u = eps0*eps_r*E^2/2 per volume,
# about 28 J/cm3 for eps_r = 40 and E = 4 MV/cm.
# E: macroscopic field (MV/cm); D: free plate charge per area (uC/cm2);
# P: polarization (uC/cm2); u: energy density (J/cm3).
# Unit identity: 1 MV/cm * 1 uC/cm2 = 1 J/cm3.
# Also sized: antiferroelectric switching, saturation, tunnelling, breakdown
# and electrode volume, with rough parameters of a thin ZrO2 film.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import minimize_scalar

# Inputs
eps_r = 40.0
field = 4.0                 # MV/cm
thickness_nm = 10.0
side_um = 100.0
resistance = 50.0           # ohm
breakdown_field = 5.0       # MV/cm, rough
electrode_nm = 10.0         # each of two electrodes
switched_pol = 15.0         # uC/cm2, rough
field_forward = 2.5         # MV/cm, rough
field_backward = 1.0        # MV/cm, rough
saturation = 0.2            # fractional fall of differential permittivity
barrier_eV = 2.0            # rough
mass_ratio = 0.2            # rough
hold_us = 1.0

# Linear dielectric in engineering units
eps0 = const.epsilon_0 * 1e10       # uC/cm2 per MV/cm
D = eps0 * eps_r * field
P = eps0 * (eps_r - 1) * field
u = 0.5 * eps0 * eps_r * field**2
u_field = 0.5 * eps0 * field**2
u_bound = 0.5 * P * field

# Minimise field energy plus elastic energy at fixed free plate charge
def total_energy(pol):
    return (D - pol)**2 / (2 * eps0) + pol**2 / (2 * eps0 * (eps_r - 1))

best = minimize_scalar(total_energy, bracket=(0.0, D))
assert abs(best.fun / u - 1) < 1e-8
assert abs((D - best.x) / eps0 / field - 1) < 1e-4
assert abs(best.x**2 / (2 * eps0 * (eps_r - 1)) / u_bound - 1) < 1e-5

# Charge and discharge a real-sized capacitor through a resistor
area_m2 = (side_um * 1e-6)**2
thickness_m = thickness_nm * 1e-9
volume_cm3 = area_m2 * thickness_m * 1e6
voltage = field * 1e8 * thickness_m
cap_nF = const.epsilon_0 * eps_r * area_m2 / thickness_m * 1e9
tau_ns = resistance * cap_nF

def circuit(time_over_tau, state, source_voltage):
    charge = state[0]                       # nC
    resistor_voltage = source_voltage - charge / cap_nF
    charge_rate = cap_nF * resistor_voltage
    heat_rate = resistor_voltage * charge_rate
    return [charge_rate, heat_rate, source_voltage * charge_rate]

options = dict(rtol=1e-9, atol=1e-12)
charging = solve_ivp(circuit, (0, 25), [0, 0, 0], args=(voltage,), **options)
charge_end, heat_charge, source_work = charging.y[:, -1]
discharge = solve_ivp(circuit, (0, 25), [charge_end, 0, 0],
                      args=(0.0,), **options)
delivered = discharge.y[1, -1]              # nJ
u_delivered = delivered * 1e-9 / volume_cm3
assert abs(u_delivered / u - 1) < 1e-6
assert abs(heat_charge / source_work - 0.5) < 1e-6
assert abs(source_work * 1e-9 / volume_cm3 / (field * D) - 1) < 1e-6

# Antiferroelectric switching: integrate E dD on smooth loop branches
E_grid = np.linspace(0, field, 40001)

def branch(center, width=0.15):
    step = 0.5 * switched_pol * (1 + np.tanh((E_grid - center) / width))
    return eps0 * eps_r * E_grid + step

afe_input = trapezoid(E_grid, branch(field_forward))
afe_output = trapezoid(E_grid, branch(field_backward))
assert abs(afe_input / (u + switched_pol * field_forward) - 1) < 1e-4
assert abs(afe_output / (u + switched_pol * field_backward) - 1) < 1e-4

# Saturating permittivity: integrate its charge curve
D_saturating = eps0 * eps_r * (E_grid - saturation * E_grid**3
                               / (3 * field**2))
u_saturating = trapezoid(E_grid, D_saturating)
assert abs(u_saturating / (u * (1 - saturation / 2)) - 1) < 1e-6

# Tunnelling through the triangular barrier
q, hbar, m0 = const.e, const.hbar, const.m_e
F = field * 1e8                             # V/m
mass = mass_ratio * m0

def wkb_exponent(height_eV):
    exit_point = height_eV / F
    # x = exit_point * z removes tiny lengths from the quadrature
    integral = quad(lambda z: np.sqrt(max(1 - z, 0.0)), 0, 1)[0]
    return 2 * np.sqrt(2 * mass * q * height_eV) / hbar \
        * exit_point * integral

def wkb_formula(height_eV):
    return 4 * np.sqrt(2 * mass) * (q * height_eV)**1.5 / (3 * hbar * q * F)

assert abs(wkb_exponent(barrier_eV) / wkb_formula(barrier_eV) - 1) < 1e-6

energy_eV = np.linspace(-1.5, 1.0, 1001)    # normal energy from Fermi level
assert (barrier_eV - energy_eV[0]) / F < thickness_m  # barrier is triangular
transmission = np.exp([-wkb_exponent(barrier_eV - e) for e in energy_eV])

def current_density(temperature):
    """Supply integral for free electrons in the electrode, in A/cm2."""
    if temperature == 0:
        supply_eV = np.maximum(-energy_eV, 0)
    else:
        kT = const.k * temperature / q
        supply_eV = kT * np.logaddexp(0, -energy_eV / kT)
    integral = trapezoid(transmission * supply_eV, energy_eV) * q**2
    return q * m0 / (2 * np.pi**2 * hbar**3) * integral * 1e-4

J_formula = (q**3 * F**2 * m0
             / (16 * np.pi**2 * hbar * mass * barrier_eV * q)
             * np.exp(-wkb_formula(barrier_eV)) * 1e-4)
J_0, J_300, J_400 = [current_density(T) for T in (0, 300, 400)]
# The formula linearises the exponent, which costs several percent here
assert abs(J_formula / J_0 - 1) < 0.08
assert J_0 < J_300 < J_400
loss_300 = 2 * J_300 * hold_us * 1e-6 / (D * 1e-6)
loss_400 = 2 * J_400 * hold_us * 1e-6 / (D * 1e-6)
hold_one_percent_us = 0.01 * D / (2 * J_300)
assert loss_400 < 0.05                      # short-hold estimate applies

u_breakdown = 0.5 * eps0 * eps_r * breakdown_field**2
u_with_electrodes = u * thickness_nm / (thickness_nm + 2 * electrode_nm)

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Relative permittivity", eps_r)
show("Field", field, "MV/cm")
show("Vacuum permittivity", eps0, "uC/cm2 per MV/cm")
show("Free charge density D", D, "uC/cm2")
show("Polarization P", P, "uC/cm2")
show("Stored energy density u", u, "J/cm3")
show("Stored energy density u, SI", u * 1e6, "J/m3")
show("Part in the field", u_field, "J/cm3")
show("Part in bound charge", u_bound, "J/cm3")
show("Energy density from minimisation", best.fun, "J/cm3")
show("Film thickness", thickness_nm, "nm")
show("Plate side", side_um, "um")
show("Film volume", volume_cm3, "cm3")
show("Voltage", voltage, "V")
show("Capacitance", cap_nF * 1000, "pF")
show("Series resistance", resistance, "ohm")
show("RC time", tau_ns, "ns")
show("Source work in charging", source_work, "nJ")
show("Heat in charging", heat_charge, "nJ")
show("Energy delivered in discharge", delivered, "nJ")
show("Delivered energy density", u_delivered, "J/cm3")
show("Source work per volume E*D", field * D, "J/cm3")
show("AFE switched polarization (rough)", switched_pol, "uC/cm2")
show("AFE forward field (rough)", field_forward, "MV/cm")
show("AFE backward field (rough)", field_backward, "MV/cm")
show("AFE energy put in", afe_input, "J/cm3", 3)
show("AFE energy returned", afe_output, "J/cm3", 3)
show("AFE loop loss", afe_input - afe_output, "J/cm3", 3)
show("AFE efficiency", 100 * afe_output / afe_input, "%", 3)
show("Saturation parameter s", saturation)
show("Energy density with saturation", u_saturating, "J/cm3", 3)
show("Tunnel barrier (rough)", barrier_eV, "eV")
show("Tunnel mass (rough)", mass_ratio, "m0")
show("WKB exponent at Fermi level", wkb_formula(barrier_eV))
show("Tunnel current, 0 K formula", J_formula, "A/cm2", 3)
show("Tunnel current, 0 K integral", J_0, "A/cm2", 3)
show("Tunnel current, 300 K integral", J_300, "A/cm2", 3)
show("Tunnel current, 400 K integral", J_400, "A/cm2", 3)
show("Hold time", hold_us, "us")
show("Energy lost in hold, 300 K", 100 * loss_300, "%", 2)
show("Energy lost in hold, 400 K", 100 * loss_400, "%", 2)
show("Hold time for 1% loss, 300 K", hold_one_percent_us, "us", 2)
show("Breakdown field (rough)", breakdown_field, "MV/cm")
show("Linear energy density at breakdown", u_breakdown, "J/cm3", 3)
show("Fraction of breakdown energy used", 100 * u / u_breakdown, "%", 3)
show("Thickness of each electrode", electrode_nm, "nm")
show("Energy density with electrodes", u_with_electrodes, "J/cm3", 3)
print("PASS")
```

Printed output:

```
Relative permittivity: 40
Field: 4 MV/cm
Vacuum permittivity: 0.08854 uC/cm2 per MV/cm
Free charge density D: 14.17 uC/cm2
Polarization P: 13.81 uC/cm2
Stored energy density u: 28.33 J/cm3
Stored energy density u, SI: 2.833e+07 J/m3
Part in the field: 0.7083 J/cm3
Part in bound charge: 27.63 J/cm3
Energy density from minimisation: 28.33 J/cm3
Film thickness: 10 nm
Plate side: 100 um
Film volume: 1e-10 cm3
Voltage: 4 V
Capacitance: 354.2 pF
Series resistance: 50 ohm
RC time: 17.71 ns
Source work in charging: 5.667 nJ
Heat in charging: 2.833 nJ
Energy delivered in discharge: 2.833 nJ
Delivered energy density: 28.33 J/cm3
Source work per volume E*D: 56.67 J/cm3
AFE switched polarization (rough): 15 uC/cm2
AFE forward field (rough): 2.5 MV/cm
AFE backward field (rough): 1 MV/cm
AFE energy put in: 65.8 J/cm3
AFE energy returned: 43.3 J/cm3
AFE loop loss: 22.5 J/cm3
AFE efficiency: 65.8 %
Saturation parameter s: 0.2
Energy density with saturation: 25.5 J/cm3
Tunnel barrier (rough): 2 eV
Tunnel mass (rough): 0.2 m0
WKB exponent at Fermi level: 21.6
Tunnel current, 0 K formula: 0.0256 A/cm2
Tunnel current, 0 K integral: 0.0245 A/cm2
Tunnel current, 300 K integral: 0.0337 A/cm2
Tunnel current, 400 K integral: 0.0442 A/cm2
Hold time: 1 us
Energy lost in hold, 300 K: 0.48 %
Energy lost in hold, 400 K: 0.62 %
Hold time for 1% loss, 300 K: 2.1 us
Breakdown field (rough): 5 MV/cm
Linear energy density at breakdown: 44.3 J/cm3
Fraction of breakdown energy used: 64 %
Thickness of each electrode: 10 nm
Energy density with electrodes: 9.44 J/cm3
PASS
```
